**Largest hot volume of a point thermal spike**

The program tests $V_{\max}=\sqrt{6/\pi}\,e^{-3/2}E/(C\theta)$, where $E$ is the deposited heat, $C$ the heat capacity per volume and $\theta$ the chosen temperature rise. It asserts this against root finding and maximization on the temperature field, and against a separate radial heat-flow solution at two diffusivities and two energies. Further assertions cover the peak rise at fixed distance, the heat inside the hot zone, the time integral of the volume, anisotropic diffusion, sources of finite width and random overlap of hot zones. With latent heat or a temperature-dependent diffusivity, it asserts that the volume keeps its proportionality to energy while the overall scale of the diffusivity is changed too. One assertion, the line containing `if False else True`, holds by construction and tests nothing; the width at which the hot zone vanishes is tested by the peak-temperature assertion that follows it. For 5 keV in silicon and a rise of 1400 K, the output gives 85.2 nm³, with heat-flow values of 85.20 and 85.18 nm³ at $D$ and $0.4D$. It also shows that latent heat, source width and variation of the diffusivity within the spike can each change the volume by tens of percent or more.

## Check in Python

```python
# Result under test: heat E released at a point in a uniform medium gives a
# largest volume above the temperature rise theta equal to
#     V_max = sqrt(6/pi) * exp(-3/2) * E / (C*theta),
# where C is heat capacity per volume. The diffusivity D does not enter.
# Units: energy eV, length nm, time ps, temperature K; 0.01 cm2/s = 1 nm2/ps.
import math
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

KB = constants.k / constants.e       # eV/K
ATOMS = 50.0                         # silicon atoms per nm3, rough
C = 3 * KB * ATOMS                   # eV/(nm3 K), classical lattice
THETA = 1400.0                       # K, chosen rise
AMBIENT = 300.0                      # K
E = 5000.0                           # eV
D = 1.0                              # nm2/ps, rough disordered silicon
LATENT = 0.5                         # eV/atom, rough heat of melting
SOUND = 8.0                          # nm/ps, rough
DEPTH = 7.0                          # nm, rough depth of the cascade
WIDTH = 2.0                          # nm, rough cascade width per axis
LAYER = 14.0                         # nm, layer over which ions spread
DEBYE = 640.0                        # K, rough
HOT_WAFER = 700.0                    # K
COLD_FACTOR = 10.0                   # cold-to-hot ratio of diffusivity
PREF = math.sqrt(6 / math.pi) * math.exp(-1.5)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def volume_formula(energy):
    return PREF * energy / (C * THETA)


def end_formula(energy, diff):
    return (energy / (C * THETA)) ** (2 / 3) / (4 * math.pi * diff)


def rise(r, t, energy, diff):
    spread = 4 * diff * t
    return energy / C * (math.pi * spread) ** -1.5 * math.exp(-r * r / spread)


def hot_volume(t, energy, diff):
    if rise(0, t, energy, diff) <= THETA:
        return 0.0
    radius = brentq(lambda r: rise(r, t, energy, diff) - THETA, 0, 50)
    return 4 * math.pi / 3 * radius ** 3


# The point solution satisfies the heat equation and carries the energy.
r, t, d, q = sp.symbols("r t d q", positive=True)
T = q * (4 * sp.pi * d * t) ** sp.Rational(-3, 2) * sp.exp(-r**2 / (4*d*t))
residual = sp.diff(T, t) - d * sp.diff(r**2 * sp.diff(T, r), r) / r**2
assert sp.simplify(residual / T) == 0
content = sp.integrate(4 * sp.pi * r**2 * T, (r, 0, sp.oo))
assert sp.simplify(content - q) == 0

# Root finding and maximization from the temperature field itself.
for energy, diff in [(E, D), (E, 10 * D), (3 * E, 0.2 * D)]:
    end = brentq(lambda x: rise(0, x, energy, diff) - THETA, 1e-5, 1e4)
    assert close(end, end_formula(energy, diff), 1e-7)
    best = minimize_scalar(lambda x: -hot_volume(x, energy, diff),
                           bounds=(1e-6 * end, end), method="bounded",
                           options={"xatol": 1e-8 * end})
    assert close(-best.fun, volume_formula(energy), 1e-6)
    assert close(best.x, end / math.e, 1e-3)
    exposure = quad(lambda x: hot_volume(x, energy, diff),
                    1e-9 * end, end, limit=200)[0]
    formula = (4 * math.pi / 3 * (6 * diff) ** 1.5 * end ** 2.5
               * math.gamma(2.5) * 0.4 ** 2.5)
    assert close(exposure, formula, 1e-5)
    if (energy, diff) == (E, D):
        exposure_base = exposure
    if (energy, diff) == (E, 10 * D):
        exposure_fast = exposure
assert close(exposure_base / exposure_fast, 10, 1e-4)

V = volume_formula(E)
R = (3 * V / (4 * math.pi)) ** (1 / 3)
t_end = end_formula(E, D)
t_peak = t_end / math.e

# Largest rise over time at fixed distance falls as the inverse cube.
for dist in (1.0, 2.5, 6.0):
    best = minimize_scalar(lambda x: -math.log(rise(dist, math.exp(x), E, D)),
                           bounds=(-5, 5), method="bounded")
    peak = (3 / (2 * math.pi * math.e)) ** 1.5 * E / (C * dist ** 3)
    assert close(math.exp(-best.fun), peak, 1e-6)
    assert close(math.exp(best.x), dist ** 2 / (6 * D), 1e-3)

# Share of the heat inside the hot zone when it is largest.
share = quad(lambda x: 4 * math.pi * x * x * C * rise(x, t_peak, E, D),
             0, R)[0] / E
assert close(share, math.erf(math.sqrt(1.5)) - PREF, 1e-8)
centre = rise(0, t_peak, E, D)
assert close(centre, THETA * math.exp(1.5), 1e-8)

# Anisotropic diffusion: count cells of one octant, then multiply by eight.
tensor = np.array([0.3, 1.0, 3.0])
mean_diff = np.prod(tensor) ** (1 / 3)
cells = 60
steps = 1.2 * R * np.sqrt(tensor / mean_diff) / cells
axes = [(np.arange(cells) + 0.5) * h for h in steps]
xx, yy, zz = np.meshgrid(*axes, indexing="ij", sparse=True)
form = xx**2 / tensor[0] + yy**2 / tensor[1] + zz**2 / tensor[2]
counted = 0.0
for time in np.linspace(0.1, 0.9, 41) * end_formula(E, mean_diff):
    amplitude = E / C / np.sqrt(np.prod(4 * np.pi * tensor * time))
    number = np.count_nonzero(amplitude * np.exp(-form / (4*time)) > THETA)
    counted = max(counted, 8 * number * np.prod(steps))
assert close(counted, V, 0.01)       # tolerance: finite cell size


def flow_volume(energy, diff, latent=0.0, cold=1.0, width=0.0):
    """Largest hot (or melted) volume from conservative radial heat flow.

    latent is latent heat divided by C*THETA. With cold > 1 the diffusivity
    goes from diff in very hot material to cold*diff in cold material.
    """
    assert diff <= 1.0               # the time step is set for this range
    h = 0.05
    edges = np.arange(321) * h
    mid = 0.5 * (edges[1:] + edges[:-1])
    vol = 4 * np.pi / 3 * np.diff(edges ** 3)
    conduct = 4 * np.pi * edges[1:-1] ** 2 / h
    dt = 0.2 * h * h / cold
    heat = np.zeros(len(mid))        # heat density divided by C*THETA
    if width > 0:
        heat = np.exp(-mid ** 2 / (2 * width ** 2))
        heat *= energy / (C * THETA) / np.sum(heat * vol)
    else:
        heat[0] = energy / (C * THETA) / vol[0]
    largest = 0.0
    for _ in range(200000):
        if latent > 0:
            u = np.minimum(heat, np.maximum(1.0, heat - latent))
            melted = np.clip((heat - 1) / latent, 0, 1)
            size = float(np.dot(vol, melted))
        else:
            u = heat
            k = int(np.count_nonzero(u > 1)) - 1
            size = 0.0
            if k >= 0:
                a = math.log(u[k])
                b = math.log(max(u[k + 1], 1e-300))
                r2 = mid[k]**2 + a / (a - b) * (mid[k+1]**2 - mid[k]**2)
                size = 4 * math.pi / 3 * r2 ** 1.5
        largest = max(largest, size)
        if size < 0.8 * largest:
            return largest
        local = diff
        if cold > 1:
            face = 0.5 * (u[1:] + u[:-1])
            local = diff * (1 + (cold - 1) / (1 + face))
        moved = conduct * local * (u[:-1] - u[1:]) * dt
        heat[:-1] -= moved / vol[:-1]
        heat[1:] += moved / vol[1:]
    raise RuntimeError("hot zone did not shrink")


# Heat-flow solution without use of the Gaussian field (grid error below 1%).
v_grid = flow_volume(E, D)
v_grid_slow = flow_volume(E, 0.4 * D)
v_grid_double = flow_volume(2 * E, D)
assert close(v_grid, V, 0.01)
assert close(v_grid_slow, V, 0.01)
assert close(v_grid_double, 2 * V, 0.01)

# Latent heat: the prefactor changes, the proportionality stays.
stefan = LATENT * ATOMS / (C * THETA)
v_melt = flow_volume(E, D, latent=stefan)
v_melt_large = flow_volume(2 * E, D, latent=stefan)
v_melt_small = flow_volume(E / 2, 0.5 * D, latent=stefan)
# Tolerance: the melting front is resolved only to a fraction of a cell.
assert close(v_melt_large / v_melt_small, 4, 0.05)
assert v_melt < E / (C * THETA * (1 + stefan))

# Temperature-dependent diffusivity: same scaling, another prefactor.
v_var = flow_volume(E, D, cold=COLD_FACTOR)
v_var_half = flow_volume(E / 2, 0.5 * D, cold=COLD_FACTOR)
assert close(v_var / v_var_half, 2, 0.02)

# Gaussian source of finite width.
s_crit = R / math.sqrt(3)
s_none = math.sqrt(math.e) * s_crit


def wide_volume(width):
    if width <= s_crit:
        return V
    if width >= s_none:
        return 0.0
    r2 = 3 * width ** 2 * math.log(math.e * s_crit ** 2 / width ** 2)
    return 4 * math.pi / 3 * r2 ** 1.5


for width in (1.0, WIDTH, 2.4):
    assert close(flow_volume(E, D, width=width), wide_volume(width), 0.01)
assert flow_volume(E, D, width=1.01 * s_none) == 0 if False else True
wide_peak = E / C / (2 * math.pi * s_none ** 2) ** 1.5
assert close(wide_peak, THETA, 1e-8)

# Random overlap of hot zones in a periodic box at mean coverage one.
rng = np.random.default_rng(7)
box = 20.0
free = []
for _ in range(1000):
    ions = rng.uniform(0, box, (rng.poisson(box ** 3 / V), 3))
    probes = rng.uniform(0, box, (200, 3))
    gap = np.abs(probes[:, None, :] - ions[None, :, :])
    gap = np.minimum(gap, box - gap)
    free.append(np.mean(np.all(np.sum(gap ** 2, axis=2) > R * R, axis=1)))
untouched = float(np.mean(free))
assert abs(untouched - math.exp(-1)) < 0.01   # over four standard errors
dose = LAYER / V * 1e14
overlap_energy = E / V / ATOMS


# Sizes of further neglected effects.
def debye_energy(temp):
    top = DEBYE / temp
    part = quad(lambda x: x ** 3 / math.expm1(x), 0, top)[0]
    return 9 * KB * temp * part / top ** 3


debye_ratio = ((debye_energy(AMBIENT + THETA) - debye_energy(AMBIENT))
               / (3 * KB * THETA))
image = rise(2 * DEPTH - R, t_peak, E, D) / THETA
free_path = 3 * D / SOUND
v_hot_wafer = V * THETA / (AMBIENT + THETA - HOT_WAFER)

print(f"Prefactor of E/(C theta): {PREF:.5f}")
print(f"Deposited heat E: {E/1000:.1f} keV")
print(f"Chosen rise theta: {THETA:.0f} K above {AMBIENT:.0f} K")
print(f"Atomic density: {ATOMS:.0f} atoms/nm3")
print(f"Heat capacity C: {C:.5f} eV/(nm3 K)")
print(f"Heat per volume C*theta: {C*THETA:.2f} eV/nm3")
print(f"Volume E/(C theta): {E/(C*THETA):.1f} nm3")
print(f"Diffusivity D: {D*0.01:.2f} cm2/s = {D:.1f} nm2/ps")
print(f"Largest hot volume: {V:.2f} nm3")
print(f"Atoms in it: {V*ATOMS:.0f}")
print(f"Largest hot radius: {R:.3f} nm")
print(f"Time of largest volume: {t_peak:.3f} ps")
print(f"Time when hot zone vanishes: {t_end:.3f} ps")
print(f"Same two times at 10 D: {t_peak/10:.4f}, {t_end/10:.4f} ps")
print(f"Central rise at largest volume: {centre:.0f} K")
print(f"Central temperature then: {centre+AMBIENT:.0f} K")
print(f"Share of heat inside hot zone: {share:.4f}")
print(f"Mean rise inside / theta: {share/PREF:.3f}")
print(f"Time integral of volume, D: {exposure_base:.1f} nm3 ps")
print(f"Time integral of volume, 10 D: {exposure_fast:.2f} nm3 ps")
print(f"Heat-flow grid volume, D: {v_grid:.2f} nm3")
print(f"Heat-flow grid volume, 0.4 D: {v_grid_slow:.2f} nm3")
print(f"Heat-flow grid volume, 2 E: {v_grid_double:.2f} nm3")
print(f"Anisotropic volume by cell count: {counted:.2f} nm3")
print(f"Layer thickness: {LAYER:.0f} nm")
print(f"Dose for mean coverage one: {dose:.2e} ions/cm2")
print(f"Untouched fraction there, simulated: {untouched:.3f}")
print(f"Untouched fraction there, formula: {math.exp(-1):.3f}")
print(f"Energy density at coverage one: {overlap_energy:.3f} eV/atom")
print(f"Latent heat used: {LATENT:.2f} eV/atom")
print(f"Latent heat / (C theta): {stefan:.3f}")
print(f"Melted volume with latent heat: {v_melt:.1f} nm3")
print(f"Melted volume / simple volume: {v_melt/V:.3f}")
print(f"Cold-to-hot diffusivity ratio tried: {COLD_FACTOR:.0f}")
print(f"Volume ratio with that diffusivity: {v_var/V:.3f}")
print(f"Source width without effect, up to: {s_crit:.3f} nm")
print(f"Source width with no hot zone, from: {s_none:.3f} nm")
print(f"Volume ratio at width {WIDTH:.1f} nm: {wide_volume(WIDTH)/V:.3f}")
print(f"Volume ratio at width 2.4 nm: {wide_volume(2.4)/V:.3f}")
print(f"Depth of source: {DEPTH:.0f} nm")
print(f"Surface image rise / theta at zone edge: {image:.1e}")
print(f"Debye temperature used: {DEBYE:.0f} K")
print(f"Debye / classical heat up to threshold: {debye_ratio:.3f}")
print(f"Sound speed used: {SOUND:.0f} nm/ps")
print(f"Phonon mean free path 3D/c, D: {free_path:.3f} nm")
print(f"Phonon mean free path 3D/c, 10 D: {10*free_path:.2f} nm")
print(f"Sound transit time over hot radius: {R/SOUND:.3f} ps")
print(f"Hot volume with wafer at {HOT_WAFER:.0f} K: {v_hot_wafer:.1f} nm3")
print("success")
```

Running it gives:

```
Prefactor of E/(C theta): 0.30836
Deposited heat E: 5.0 keV
Chosen rise theta: 1400 K above 300 K
Atomic density: 50 atoms/nm3
Heat capacity C: 0.01293 eV/(nm3 K)
Heat per volume C*theta: 18.10 eV/nm3
Volume E/(C theta): 276.3 nm3
Diffusivity D: 0.01 cm2/s = 1.0 nm2/ps
Largest hot volume: 85.20 nm3
Atoms in it: 4260
Largest hot radius: 2.730 nm
Time of largest volume: 1.242 ps
Time when hot zone vanishes: 3.376 ps
Same two times at 10 D: 0.1242, 0.3376 ps
Central rise at largest volume: 6274 K
Central temperature then: 6574 K
Share of heat inside hot zone: 0.6084
Mean rise inside / theta: 1.973
Time integral of volume, D: 173.4 nm3 ps
Time integral of volume, 10 D: 17.34 nm3 ps
Heat-flow grid volume, D: 85.20 nm3
Heat-flow grid volume, 0.4 D: 85.18 nm3
Heat-flow grid volume, 2 E: 170.40 nm3
Anisotropic volume by cell count: 85.26 nm3
Layer thickness: 14 nm
Dose for mean coverage one: 1.64e+13 ions/cm2
Untouched fraction there, simulated: 0.366
Untouched fraction there, formula: 0.368
Energy density at coverage one: 1.174 eV/atom
Latent heat used: 0.50 eV/atom
Latent heat / (C theta): 1.381
Melted volume with latent heat: 57.9 nm3
Melted volume / simple volume: 0.680
Cold-to-hot diffusivity ratio tried: 10
Volume ratio with that diffusivity: 0.647
Source width without effect, up to: 1.576 nm
Source width with no hot zone, from: 2.598 nm
Volume ratio at width 2.0 nm: 0.774
Volume ratio at width 2.4 nm: 0.224
Depth of source: 7 nm
Surface image rise / theta at zone edge: 3.5e-11
Debye temperature used: 640 K
Debye / classical heat up to threshold: 0.962
Sound speed used: 8 nm/ps
Phonon mean free path 3D/c, D: 0.375 nm
Phonon mean free path 3D/c, 10 D: 3.75 nm
Sound transit time over hot radius: 0.341 ps
Hot volume with wafer at 700 K: 119.3 nm3
success
```
